Lecturer: A magnetic tunnel junction has the resistance R_P when its two magnetizations are parallel and R_AP when they are antiparallel. We define its tunnel magnetoresistance as TMR = (R_AP − R_P)/R_P, and we write G_P = 1/R_P, G_AP = 1/R_AP, ΔR = R_AP − R_P and ΔG = G_P − G_AP. These are values at the terminals; a subscript 0 marks the intrinsic junction, free of defects. Each junction gives one point in a scatter plot of TMR (vertical) against R_P (horizontal).

Take model junctions that are intrinsically identical, with assumed resistances R_P0 = 2 kΩ and R_AP0 = 5 kΩ. A nonmagnetic pinhole of radius a through the barrier adds a parallel conductance, or shunt, g = πa²/s, where s = 10 kΩ nm² is the assumed resistance-area product of the pinhole. A contact may add a resistance r in series with this parallel combination. All elements are ohmic, and g and r are the same in both magnetic states. By premise, a pinhole changes neither the tunnel conductances nor the alignment of the magnetizations.

The problem has three parts.

(a) Find the locus in the scatter plot when g varies with r = 0, and when r varies with g = 0. Compare the slopes.

(b) Junctions A, B and C have r = 0 and pinholes of radii 0.5, 1 and 2 nm. Junctions D, E and F have no pinhole and series resistances of 1, 2 and 4 kΩ. Find their points.

(c) Junction X reads R_P = 2 kΩ and R_AP = 2.75 kΩ. Find its pinhole radius and its series resistance.

Student: I already object to (a). The pinhole is nonmagnetic, so why should it change the magnetoresistance at all?

Lecturer: It leaves the difference of the conductances alone, but TMR is a ratio. Parallel conductances add:

G_P = G_P0 + g, G_AP = G_AP0 + g.

Subtraction removes g, so ΔG = ΔG₀ for every pinhole. Now write the definition in conductances:

TMR = G_P/G_AP − 1 = ΔG₀/(G_AP0 + g).

The numerator is fixed and the denominator grows with g. To get the locus, replace that denominator by G_AP = G_P − ΔG₀ = 1/R_P − ΔG₀ and multiply above and below by R_P:

TMR = R_P ΔG₀/(1 − R_P ΔG₀).  (1)

Student: That blows up at R_P = 1/ΔG₀. A leak cannot give an infinite signal.

Lecturer: A leak cannot reach that point. Since g ≥ 0, we have R_P ≤ R_P0, and so

R_P ΔG₀ ≤ R_P0 ΔG₀ = 1 − G_AP0/G_P0 < 1.

Use 1 kΩ × 1 mS = 1. Our data give G_P0 = 0.500 mS, G_AP0 = 0.200 mS and ΔG₀ = 0.300 mS. The pole lies at 3.33 kΩ, while the locus ends at 2 kΩ, with the intrinsic value TMR₀ = 150 %.

Student: Then I can do the series case. Resistances add, so R_P = R_P0 + r and R_AP = R_AP0 + r. This time ΔR stays at ΔR₀ = 3 kΩ, and

TMR = ΔR₀/R_P, with R_P ≥ R_P0.  (2)

But this defect lowers TMR too. If both lower it, how can the plot tell them apart?

Lecturer: They move R_P in opposite directions: a shunt lowers it and a series resistance raises it. Differentiate (1) and (2):

Shunt: d(TMR)/dR_P = ΔG₀/(1 − R_P ΔG₀)² > 0.

Series: d(TMR)/dR_P = −ΔR₀/R_P² < 0.

Multiply each by R_P/TMR to get the slope on logarithmic axes. For shunts it is 1/(1 − R_P ΔG₀) = 1 + TMR, which reaches 2.50 at the intrinsic point. For series resistances it is −1. The two loci form a peak with the intrinsic junction at the top, the shunted junctions on the left flank and those with series resistance on the right. That answers (a).

Student: Your left flank rests on g = πa²/s. What if the conductance of a pinhole is not proportional to its area?

Lecturer: We eliminated g without using that law. Any ohmic shunt that is the same in both states puts the point on curve (1). The law decides where on the curve a given radius falls, and we need it for (b). For junction A:

g = π × (0.5 nm)²/(10 kΩ nm²) = 0.0785 mS,

R_P = 1/(0.500 mS + 0.0785 mS) = 1.73 kΩ,

R_P ΔG₀ = 1.73 kΩ × 0.300 mS = 0.519,

TMR = 0.519/(1 − 0.519) = 1.08, or 108 %.

For junction D:

R_P = 2 kΩ + 1 kΩ = 3 kΩ,

TMR = 3 kΩ/(3 kΩ) = 1, or 100 %.

The same steps give all the points, here in order of rising R_P:

C: g = 1.26 mS, R_P = 0.569 kΩ, TMR = 20.6 %
B: g = 0.314 mS, R_P = 1.23 kΩ, TMR = 58.3 %
A: g = 0.0785 mS, R_P = 1.73 kΩ, TMR = 108 %
Intrinsic: R_P = 2 kΩ, TMR = 150 %
D: r = 1 kΩ, R_P = 3 kΩ, TMR = 100 %
E: r = 2 kΩ, R_P = 4 kΩ, TMR = 75 %
F: r = 4 kΩ, R_P = 6 kΩ, TMR = 50 %

Student: Part (c) looks like a trick. X has the intrinsic value of R_P, so I say it has no pinhole.

Lecturer: Yet its TMR is 37.5 %. Test the two fixed differences. A shunt alone would keep ΔG at 0.300 mS, but X has 0.136 mS. A series resistance alone would keep ΔR at 3 kΩ, but X has 0.750 kΩ. Within our model it must have both defects:

R_P = r + 1/(G_P0 + g), R_AP = r + 1/(G_AP0 + g).

Student: Then they are mixed together, and I do not see how to separate them.

Lecturer: You have two readings for two unknowns. Subtraction removes r:

ΔR = ΔG₀/[(G_P0 + g)(G_AP0 + g)].  (3)

Put x = G_AP0 + g, so that G_P0 + g = x + ΔG₀. Then (3) becomes x² + ΔG₀ x − ΔG₀/ΔR = 0. The product of its roots is negative, so one root is positive and the other negative. A conductance needs the positive one:

x = [√(ΔG₀² + 4ΔG₀/ΔR) − ΔG₀]/2.

For X we have ΔG₀² = 0.0900 mS² and 4ΔG₀/ΔR = 1.60 mS², so x = 0.500 mS. It follows that

g = x − G_AP0 = 0.500 mS − 0.200 mS = 0.300 mS,

a = √(gs/π) = √(0.300 mS × 10 kΩ nm²/π) = 0.977 nm,

r = R_AP − 1/x = 2.75 kΩ − 2 kΩ = 0.750 kΩ.

The pinhole lowers the parallel-state resistance to 1.25 kΩ, and the contact brings it back to 2 kΩ. These are the model's values, and the radius rests on the assumed s as well as on the intrinsic resistances.

Student: Then a contact can hide a pinhole. If every junction in a batch has the same contact resistance, could that reverse the slope of the pinhole locus?

Lecturer: Divide (3) by R_P = [1 + r(G_P0 + g)]/(G_P0 + g):

TMR = ΔG₀/{(G_AP0 + g)[1 + r(G_P0 + g)]}.

At fixed r ≥ 0, a larger g increases the denominator, so TMR falls. It also lowers R_P = r + 1/(G_P0 + g). The two fall together, and the slope stays positive, although for r > 0 the points leave curve (1). At fixed g, equation (3) fixes ΔR, so varying r gives TMR = ΔR/R_P with a negative slope. For identical intrinsic junctions in which one defect varies and the other is common to all, TMR rising with R_P therefore identifies varying shunts, and TMR falling with R_P identifies varying series resistances.